# Rayleigh's multipole method for a simple-cubic array of dielectric spheres: verification in Python

```python
"""
Effective permittivity of a simple-cubic array of dielectric spheres (Rayleigh).
Claim: eps_eff/eps_host = 1 + 3 f (M^-1)_{10,10},  M = diag(1/T_l) - U,
  T_l = l(kappa-1)/(l kappa + l + 1),  kappa = eps_sphere/eps_host,
  f = filling fraction, U = lattice sums of solid harmonics (l odd, m = 0,4,8..).
Lengths are in units of the lattice constant unless a name ends in _nm; the cell
volume is 1 and the mean field is 1 along z. Tetragonal cells have height c.
"""
import numpy as np
from scipy.special import gammaincc, gammaln, lpmv, eval_legendre, zeta
from scipy.sparse.linalg import LinearOperator, cg
from scipy.constants import epsilon_0

PI = np.pi


def radius_of(filling):
    return (3 * filling / (4 * PI)) ** (1 / 3)


def lattice_sums(lmax, c=1.0, reach=7):
    """Sums of normalized P_L^M cos(M phi)/R^(L+1), by Gamma splitting."""
    side = c ** -0.5
    n = np.arange(-reach, reach + 1)
    idx = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    idx = idx[np.any(idx != 0, axis=1)]
    real = idx * np.array([side, side, c])
    wave = 2 * PI * idx / np.array([side, side, c])
    R = np.linalg.norm(real, axis=1)
    k = np.linalg.norm(wave, axis=1)
    pts = np.vstack([real, wave])
    r = np.concatenate([R, k])
    cos_t = pts[:, 2] / r
    sin_t = np.hypot(pts[:, 0], pts[:, 1]) / r
    phi = np.arctan2(pts[:, 1], pts[:, 0])
    top = 2 * lmax
    weight = {}
    for L in range(2, top + 1, 2):
        w_real = R ** (-L - 1.0) * gammaincc(L + 0.5, PI * R**2)
        w_wave = 4 * PI**1.5 * (-1) ** (L // 2) * np.exp(
            (L - 2) * np.log(k) - k**2 / (4 * PI) - L * np.log(2)
            - gammaln(L + 0.5))
        weight[L] = np.concatenate([w_real, w_wave])
    sums = np.zeros((top + 1, top + 1))
    for M in range(0, top + 1, 4):
        i = np.arange(1, M + 1)
        start = np.sqrt(np.prod((2 * i - 1) / (2 * i)))
        p = start * sin_t**M * np.cos(M * phi)
        previous = np.zeros_like(p)
        for L in range(M, top + 1):
            if L > M:
                new = ((2 * L - 1) * cos_t * p
                       - np.sqrt((L - 1) ** 2 - M**2) * previous)
                p, previous = new / np.sqrt(L**2 - M**2), p
            if L >= 2 and L % 2 == 0:
                sums[L, M] = weight[L] @ p
    sums[2, 0] += 2 * PI / 3      # neutralizing background of the periodic cell
    return sums


def inverse_T(l, kappa):
    return 1 + (2 + 1 / l) / (kappa - 1)


def system(a, kappa, lmax, sums):
    """kappa: number, infinity, or a function of l (coated spheres)."""
    lm = [(l, m) for l in range(1, lmax + 1, 2) for m in range(0, l + 1, 4)]
    l, m = np.array(lm).T
    half_log = 0.5 * (gammaln(l - m + 1) + gammaln(l + m + 1))
    L = l[:, None] + l[None, :]
    U = np.zeros(L.shape)
    for M in (abs(m[:, None] - m[None, :]), m[:, None] + m[None, :]):
        log_size = (0.5 * (gammaln(L - M + 1) + gammaln(L + M + 1))
                    - half_log[:, None] - half_log[None, :]
                    + (L + 1) * np.log(a))
        U += sums[L, M] * np.exp(log_size)
    w = np.where(m == 0, np.sqrt(0.5), 1.0)
    U *= w[:, None] * w[None, :]
    ratio = kappa(l) if callable(kappa) else kappa
    return l, m, np.diag(inverse_T(l, ratio) * np.ones(len(l))) - U


def solve_array(a, kappa, lmax, sums):
    l, m, M = system(a, kappa, lmax, sums)
    rhs = np.zeros(len(l))
    rhs[0] = a**1.5
    x = np.linalg.solve(M, rhs)
    return 1 + 4 * PI * a**1.5 * x[0], l[m == 0], x[m == 0]


def eff(a, kappa, lmax, sums):
    return solve_array(a, kappa, lmax, sums)[0]


def maxwell_garnett(f, kappa):
    beta = (kappa - 1) / (kappa + 2)
    return (1 + 2 * f * beta) / (1 - f * beta)


def finite_volume(a, kappa, n, s=4):
    """Direct solution of div(eps grad V)=0 in one octant, field on axis 0."""
    t2 = ((np.arange(n * s) + 0.5) / (2 * n * s)) ** 2
    inside = t2[:, None, None] + t2[None, :, None] + t2[None, None, :] < a * a
    resist = np.where(inside, 1 / kappa, 1.0)
    half = resist.reshape(2 * n, s // 2, n, s, n, s).mean(axis=1)
    k0 = (2 / (half[1:-1:2] + half[2::2])).mean(axis=(2, 4))
    k1, k2 = k0.transpose(1, 0, 2), k0.transpose(1, 2, 0)
    low = (2 / half[0]).mean(axis=(1, 3))
    high = (2 / half[-1]).mean(axis=(1, 3))

    def apply(vec):
        v = vec.reshape(n, n, n)
        out = np.zeros_like(v)
        q = k0 * (v[1:] - v[:-1])
        out[1:] += q
        out[:-1] -= q
        q = k1 * (v[:, 1:] - v[:, :-1])
        out[:, 1:] += q
        out[:, :-1] -= q
        q = k2 * (v[:, :, 1:] - v[:, :, :-1])
        out[:, :, 1:] += q
        out[:, :, :-1] -= q
        out[0] += low * v[0]
        out[-1] += high * v[-1]
        return out.ravel()

    b = np.zeros((n, n, n))
    b[-1] = high
    op = LinearOperator((n**3, n**3), matvec=apply, dtype=float)
    v, info = cg(op, b.ravel())
    assert info == 0
    return (high.sum() - b.ravel() @ v) / n


def face_conditions(a, kappa, lmax):
    """No lattice sums: V=-1/2 on the top face, mirror symmetry at the side."""
    lm = [(l, m) for l in range(1, lmax + 1, 2) for m in range(0, l + 1, 4)]
    g = (np.arange(16) + 0.5) / 32
    u, v = [q.ravel() for q in np.meshgrid(g, g)]

    def basis(x, y, z):
        r, phi = np.sqrt(x * x + y * y + z * z), np.arctan2(y, x)
        cols = []
        for l, m in lm:
            T = l * (kappa - 1) / (l * kappa + l + 1)
            radial = r**l - T * a ** (2 * l + 1) / r ** (l + 1)
            cols.append(radial * lpmv(m, l, z / r) * np.cos(m * phi))
        return np.array(cols).T

    d = 0.02
    side = (basis(0.5 + d, u, v) - basis(0.5 - d, u, v)) / (2 * d)
    A = np.vstack([basis(u, v, 0.5 + 0 * u), side])
    rhs = np.concatenate([-0.5 * np.ones(len(u)), np.zeros(len(u))])
    scale = np.linalg.norm(A, axis=0)
    coef = np.linalg.lstsq(A / scale, rhs, rcond=1e-13)[0] / scale
    return 1 - 4 * PI * coef[0] * a**3 * (kappa - 1) / (kappa + 2)


def column_dipole_sum(c):
    """Dipole sum taken over infinite columns parallel to the field."""
    z = c * np.arange(1, 20001)
    total = 4 * zeta(3) / c**3
    for i in range(-5, 6):
        for j in range(-5, 6):
            if i or j:
                q = (i * i + j * j) / c
                total += -q**-1.5 + 2 * np.sum((2 * z**2 - q) / (z**2 + q) ** 2.5)
    return total


BIG = 81
cubic = lattice_sums(BIG)
short_c, long_c = 0.95, 1.05
tetra = {c: lattice_sums(31, c) for c in (short_c, long_c)}

# ---- lattice sums against direct summation
dipole_columns = column_dipole_sum(1.0)
assert abs(dipole_columns - 2 * cubic[2, 0]) < 1e-5
for c in tetra:
    assert abs(column_dipole_sum(c) - 2 * tetra[c][2, 0]) < 1e-5
n = np.arange(-40, 41)
X, Y, Z = np.meshgrid(n, n, n, indexing="ij")
R2 = (X**2 + Y**2 + Z**2).astype(float)
keep = (R2 > 0) & (R2 <= 1600)
Rk = np.sqrt(R2[keep])
sigma4 = np.sum(eval_legendre(4, Z[keep] / Rk) / Rk**5)
assert abs(sigma4 - cubic[4, 0]) < 1e-3
print(f"dipole sum by columns {dipole_columns:.5f}, 4 pi/3 = {4*PI/3:.5f}")
print(f"sigma4 direct {sigma4:.5f}, split sum {cubic[4, 0]:.5f}")

# ---- effective permittivity against two independent solvers
a_t, k_t = radius_of(0.45), 10.0
fv20, fv40 = finite_volume(a_t, k_t, 20), finite_volume(a_t, k_t, 40)
fv = 2 * fv40 - fv20
ray = eff(a_t, k_t, 41, cubic)
mg = maxwell_garnett(0.45, k_t)
print(f"f=0.45 kappa=10: finite volume n=20 {fv20:.4f}, n=40 {fv40:.4f}")
print(f"  extrapolated {fv:.4f}, Rayleigh {ray:.4f}, Maxwell Garnett {mg:.4f}")
assert abs(fv / ray - 1) < 0.015      # first-order interface error of the grid
assert abs(mg / ray - 1) > 0.03
a_t, k_t = radius_of(0.30), 50.0
face, ray = face_conditions(a_t, k_t, 25), eff(a_t, k_t, 41, cubic)
print(f"f=0.30 kappa=50: face conditions {face:.6f}, Rayleigh {ray:.6f}")
assert abs(face - ray) < 1e-3         # finite basis of the face solution

# ---- worked example
radius_nm, eps_i, eps_m, f_ex, field = 50.0, 1000.0, 4.0, 0.40, 0.1
kappa = eps_i / eps_m
a = radius_of(f_ex)
cell_nm = radius_nm / a
print(f"Example: radius {radius_nm:.0f} nm, eps_i {eps_i:.0f}, eps_m {eps_m:.0f},"
      f" f {f_ex:.2f}, kappa {kappa:.0f}")
print(f"lattice constant {cell_nm:.2f} nm, gap {cell_nm - 2*radius_nm:.2f} nm,"
      f" a/L {a:.5f}")
orders = [1, 3, 5, 7, 11, 15, 21, 31, 41]
values = [eps_m * eff(a, kappa, q, cubic) for q in orders]
for q, val in zip(orders, values):
    print(f"  lmax {q:2d}: eps_eff {val:.7f}")
assert np.all(np.diff(values) > -1e-10)
assert abs(values[0] - eps_m * maxwell_garnett(f_ex, kappa)) < 1e-10
base = values[-1]
print(f"shift of eps_eff from lmax 31 to 41: {values[-1]-values[-2]:.1e}")

# ---- low filling
c_ray = 16 * sigma4**2 / (4 * PI / 3) ** (10 / 3)
print(f"coefficient c of f^(10/3): {c_ray:.4f}")
f0 = 0.02
T3 = 1 / inverse_T(3, kappa)
lead = 3 * f0 * c_ray * T3 * f0 ** (10 / 3) / (inverse_T(1, kappa) - f0) ** 2
dev = eff(radius_of(f0), kappa, 21, cubic) - maxwell_garnett(f0, kappa)
print(f"f=0.02: (Rayleigh-MG)/eps_m {dev:.4e}, leading law {lead:.4e}")
assert abs(dev / lead - 1) < 5e-3
for f in (0.05, 0.10, 0.20, 0.30, 0.40, 0.50):
    full = eps_m * eff(radius_of(f), kappa, BIG, cubic)
    m_g = eps_m * maxwell_garnett(f, kappa)
    print(f"  f {f:.2f}: Rayleigh {full:.4f}, MG {m_g:.4f},"
          f" MG error {100*(m_g/full-1):.3f} %")

# ---- convergence rate and contact
for name, aa, kk, n1, n2 in (("example", a, kappa, 11, 21),
                             ("conductor, gap 0.05 L", 0.475, np.inf, 21, 31)):
    ref = eff(aa, kk, BIG, cubic)
    e1, e2 = ref - eff(aa, kk, n1, cubic), ref - eff(aa, kk, n2, cubic)
    rate, expected = np.log(e1 / e2) / (n2 - n1), 2 * np.arccosh(1 / (2 * aa))
    print(f"{name}: error decay per unit l {rate:.3f}, 2 mu {expected:.3f}")
    assert abs(rate / expected - 1) < 0.25   # power-law prefactor remains
assert np.linalg.eigvalsh(system(0.499, np.inf, BIG, cubic)[2])[0] > 0
print("near contact, kappa of the example: eps_eff at lmax 21, 41, 81")
for gap in (0.02, 0.005, 0.0):
    v = [eps_m * eff((1 - gap) / 2, kappa, q, cubic) for q in (21, 41, 81)]
    print(f"  gap/L {gap:.3f}: {v[0]:.4f} {v[1]:.4f} {v[2]:.4f}")
    assert 0 < v[2] - v[1] < v[1] - v[0]
g1, g2 = 0.004, 0.002
slope = (eff((1 - g2) / 2, np.inf, BIG, cubic)
         - eff((1 - g1) / 2, np.inf, BIG, cubic)) / np.log(g1 / g2)
print(f"conductors: slope in ln(1/gap) {slope:.4f}, pi/2 = {PI/2:.4f}")
assert abs(slope / (PI / 2) - 1) < 0.04      # terms of order gap*ln(gap)

# ---- local field on the axis
_, l0, x0 = solve_array(a, kappa, BIG, cubic)


def axis_potential(r):
    return np.sum(x0 * a**-0.5 * ((a / r) ** (l0 + 1)
                                  - inverse_T(l0, kappa) * (r / a) ** l0))


v_face = axis_potential(0.5)
assert abs(v_face + 0.5) < 1e-5
pole = kappa / (kappa - 1) * a**-1.5 * np.sum((2 * l0 + 1) * x0)
h = 1e-5
numeric = -(axis_potential(a + h) - axis_potential(a - h)) / (2 * h)
assert abs(numeric / pole - 1) < 1e-5
print(f"potential at face centre {v_face:.7f} (units of E0 L)")
print(f"pole field/mean field {pole:.3f}; at {field:.1f} MV/cm: gap side"
      f" {pole*field:.3f} MV/cm, inside {1000*pole*field/kappa:.2f} kV/cm")

# ---- neglected effects
strength = 2.0
print(f"rough host strength {strength:.0f} MV/cm reached at mean field"
      f" {strength/pole:.3f} MV/cm")
for e in (200.0, 4000.0):
    val = eps_m * eff(a, e / eps_m, 41, cubic)
    print(f"eps_i {e:.0f}: eps_eff {val:.3f} ({100*(val/base-1):+.2f} %)")


def coated(inner, outer, e_core, e_shell, e_host):
    def ratio(l):
        tq = (inner / outer) ** (2 * l + 1) / inverse_T(l, e_core / e_shell)
        return e_shell * (l + (l + 1) * tq) / (l * (1 - tq)) / e_host
    return ratio


bare = eff(0.9 * a, kappa, 21, cubic)
assert abs(eff(a, coated(0.9 * a, a, eps_i, eps_m, eps_m), 21, cubic) - bare) < 1e-8
layer_nm, eps_layer = 2.0, 30.0
shell = coated(radius_nm - layer_nm, radius_nm, eps_i, eps_layer, eps_m)
val = eps_m * eff(a, shell, 41, cubic)
print(f"surface layer {layer_nm:.0f} nm, eps {eps_layer:.0f}: eps_eff {val:.3f}"
      f" ({100*(val/base-1):+.2f} %)")
host = 1.1 * eps_m
val = host * eff(a, eps_i / host, 41, cubic)
print(f"host eps {host:.1f}: eps_eff {val:.3f} ({100*(val/base-1):+.2f} %)")
for c in tetra:
    val = eps_m * eff(a, kappa, 31, tetra[c])
    print(f"spacing along field x {c:.2f}, same f: eps_eff {val:.3f}"
          f" ({100*(val/base-1):+.2f} %)")
sigma = 1e-9
relax = sigma / (2 * PI * epsilon_0 * (eps_i + 2 * eps_m))
print(f"sphere conductivity {sigma:.0e} S/m: isolated-sphere interfacial"
      f" relaxation {relax:.3f} Hz")
print(f"Main result: eps_eff {base:.4f}, eps_eff/eps_m {base/eps_m:.4f}")
print("PASS")
```

Output:

```
dipole sum by columns 4.18879, 4 pi/3 = 4.18879
sigma4 direct 3.10823, split sum 3.10823
f=0.45 kappa=10: finite volume n=20 2.7055, n=40 2.6976
  extrapolated 2.6897, Rayleigh 2.6897, Maxwell Garnett 2.5283
f=0.30 kappa=50: face conditions 2.220142, Rayleigh 2.220143
Example: radius 50 nm, eps_i 1000, eps_m 4, f 0.40, kappa 250
lattice constant 109.39 nm, gap 9.39 nm, a/L 0.45708
  lmax  1: eps_eff 11.8425197
  lmax  3: eps_eff 12.7580847
  lmax  5: eps_eff 12.8155363
  lmax  7: eps_eff 12.8347221
  lmax 11: eps_eff 12.8372080
  lmax 15: eps_eff 12.8372704
  lmax 21: eps_eff 12.8372719
  lmax 31: eps_eff 12.8372720
  lmax 41: eps_eff 12.8372720
shift of eps_eff from lmax 31 to 41: 8.4e-13
coefficient c of f^(10/3): 1.3047
f=0.02: (Rayleigh-MG)/eps_m 1.7119e-07, leading law 1.7113e-07
  f 0.05: Rayleigh 4.6237, MG 4.6237, MG error -0.001 %
  f 0.10: Rayleigh 5.3166, MG 5.3157, MG error -0.016 %
  f 0.20: Rayleigh 6.9781, MG 6.9555, MG error -0.324 %
  f 0.30: Rayleigh 9.2363, MG 9.0558, MG error -1.953 %
  f 0.40: Rayleigh 12.8373, MG 11.8425, MG error -7.749 %
  f 0.50: Rayleigh 22.6361, MG 15.7176, MG error -30.564 %
example: error decay per unit l 0.921, 2 mu 0.860
conductor, gap 0.05 L: error decay per unit l 0.679, 2 mu 0.646
near contact, kappa of the example: eps_eff at lmax 21, 41, 81
  gap/L 0.020: 21.1089 21.1096 21.1096
  gap/L 0.005: 28.5354 28.6621 28.6638
  gap/L 0.000: 37.0062 41.1973 44.1506
conductors: slope in ln(1/gap) 1.5741, pi/2 = 1.5708
potential at face centre -0.5000000 (units of E0 L)
pole field/mean field 12.056; at 0.1 MV/cm: gap side 1.206 MV/cm, inside 4.82 kV/cm
rough host strength 2 MV/cm reached at mean field 0.166 MV/cm
eps_i 200: eps_eff 12.065 (-6.02 %)
eps_i 4000: eps_eff 12.996 (+1.24 %)
surface layer 2 nm, eps 30: eps_eff 12.517 (-2.49 %)
host eps 4.4: eps_eff 14.098 (+9.82 %)
spacing along field x 0.95, same f: eps_eff 15.783 (+22.95 %)
spacing along field x 1.05, same f: eps_eff 11.458 (-10.75 %)
sphere conductivity 1e-09 S/m: isolated-sphere interfacial relaxation 0.018 Hz
Main result: eps_eff 12.8373, eps_eff/eps_m 3.2093
PASS
```
